# Why correlation grows linearly in four-electron ions but saturates in two-electron ions: a numerical check

```python
"""Correlation energy E_c = E(full CI) - E(RHF) of two- and four-electron ions.

Result under test, for nuclear charge Z -> infinity (nonrelativistic):
  four electrons: E_c = a Z + b + O(1/Z),  a = D/2 - sqrt(D^2/4 + K^2)
  two electrons:  E_c -> constant (sum over double excitations)
D: first-order splitting of 1s2 2p2(1S) and 1s2 2s2, divided by Z
K: coupling of these two configurations, divided by Z
Lengths are scaled by Z, so H = Z^2 (h + lam V) with lam = 1/Z.
F^k and G^k are direct and exchange Slater integrals of hydrogenic orbitals.
"""
from fractions import Fraction as Fr
from math import factorial, sqrt
import numpy as np
from scipy.linalg import eigh
from scipy.constants import physical_constants
from pyscf import gto, ao2mo, fci

EV = physical_constants["Hartree energy in eV"][0]

# ---------- exact Slater integrals for unit nuclear charge ----------
# squared norm, polynomial of r*R(r) as {power: coefficient}, decay constant
RADIAL = {"1s": (Fr(4), {1: Fr(1)}, Fr(1)),
          "2s": (Fr(1, 2), {1: Fr(1), 2: Fr(-1, 2)}, Fr(1, 2)),
          "2p": (Fr(1, 24), {2: Fr(1)}, Fr(1, 2))}


def density(a, b):
    poly = {}
    for p, c in RADIAL[a][1].items():
        for q, d in RADIAL[b][1].items():
            poly[p + q] = poly.get(p + q, Fr(0)) + c * d
    return poly, RADIAL[a][2] + RADIAL[b][2]


def ordered_part(k, outer, inner):
    """Contribution of the region where the outer electron is farther out."""
    (po, A), (pi, B) = outer, inner
    total = Fr(0)
    for p, c in po.items():
        n = p - k - 1
        for j in range(n + 1):
            tail = c * Fr(factorial(n), factorial(j)) / A ** (n - j + 1)
            for q, d in pi.items():
                m = q + k + j
                total += tail * d * factorial(m) / (A + B) ** (m + 1)
    return total


def slater(k, a, b, exchange=False):
    d1 = density(a, b) if exchange else density(a, a)
    d2 = density(a, b) if exchange else density(b, b)
    norm = RADIAL[a][0] * RADIAL[b][0]
    return norm * (ordered_part(k, d1, d2) + ordered_part(k, d2, d1))


integrals = {
    "F0(1s,1s)": slater(0, "1s", "1s"),
    "F0(1s,2s)": slater(0, "1s", "2s"),
    "G0(1s,2s)": slater(0, "1s", "2s", True),
    "F0(1s,2p)": slater(0, "1s", "2p"),
    "G1(1s,2p)": slater(1, "1s", "2p", True),
    "F0(2s,2s)": slater(0, "2s", "2s"),
    "F0(2p,2p)": slater(0, "2p", "2p"),
    "F2(2p,2p)": slater(2, "2p", "2p"),
    "G1(2s,2p)": slater(1, "2s", "2p", True)}
I = {name: float(value) for name, value in integrals.items()}
V_ss = (I["F0(1s,1s)"] + 4 * I["F0(1s,2s)"] - 2 * I["G0(1s,2s)"]
        + I["F0(2s,2s)"])
V_pp = (I["F0(1s,1s)"] + 4 * I["F0(1s,2p)"] - 2 / 3 * I["G1(1s,2p)"]
        + I["F0(2p,2p)"] + 2 / 5 * I["F2(2p,2p)"])
K = I["G1(2s,2p)"] / sqrt(3)
D = V_pp - V_ss
a_theory = D / 2 - sqrt(D * D / 4 + K * K)
weight_theory = 1 / (1 + (a_theory / K) ** 2)

# ---------- Gaussian basis in scaled coordinates ----------
n_s, n_p = 17, 12
exponents = 0.004 * 2.4 ** np.arange(n_s)
shells = [[0, [float(x), 1.0]] for x in exponents]
shells += [[1, [float(x), 1.0]] for x in exponents[:n_p]]
mol = gto.M(atom="H 0 0 0", basis={"H": shells}, spin=1, verbose=0)
S = mol.intor("int1e_ovlp")
h = mol.intor("int1e_kin") + mol.intor("int1e_nuc")
eri8 = mol.intor("int2e", aosym="s8")
n_ao = S.shape[0]
eri_s = ao2mo.restore(1, eri8, n_ao)[:n_s, :n_s, :n_s, :n_s].copy()
h_s, S_s = h[:n_s, :n_s], S[:n_s, :n_s]
e_s, c_s = eigh(h_s, S_s)
pz = n_s + 3 * np.arange(n_p) + 2
e_p, c_p = eigh(h[np.ix_(pz, pz)], S[np.ix_(pz, pz)])
splitting = abs(e_s[1] - e_p[0])
assert splitting < 5e-6      # 2s and 2p degenerate up to basis error


def s_column(coefficients):
    column = np.zeros(n_ao)
    column[:n_s] = coefficients
    return column


def p_column(coefficients, component):
    column = np.zeros(n_ao)
    column[n_s + 3 * np.arange(n_p) + component] = coefficients
    return column


# ---------- determinant matrix of V in the hydrogenic n=2 shell ----------
C5 = np.array([s_column(c_s[:, 0]), s_column(c_s[:, 1])]
              + [p_column(c_p[:, 0], m) for m in range(3)]).T
g5 = ao2mo.restore(1, ao2mo.kernel(eri8, C5), 5)
core = 2 * g5[1:, 1:, 0, 0] - g5[1:, 0, 0, 1:]
gv = g5[1:, 1:, 1:, 1:]
V_det = (np.kron(core, np.eye(4)) + np.kron(np.eye(4), core)
         + gv.transpose(0, 2, 1, 3).reshape(16, 16)
         + g5[0, 0, 0, 0] * np.eye(16))
roots = np.linalg.eigvalsh(V_det)
assert abs(V_det[0, 0] - V_ss) < 5e-5
assert abs(roots[0] - (V_ss + a_theory)) < 5e-5
assert abs(roots[-1] - (V_pp - a_theory)) < 5e-5


# ---------- Hartree-Fock and full CI ----------
def rhf(lam, n_occ):
    """Spherical RHF with s orbitals only; scaled energy and orbitals."""
    c = c_s[:, :n_occ]
    dm = c @ c.T
    previous = 0.0
    for _ in range(150):
        J = np.einsum("pqrs,rs->pq", eri_s, dm)
        X = np.einsum("prqs,rs->pq", eri_s, dm)
        fock = h_s + lam * (2 * J - X)
        energy = np.sum(dm * (h_s + fock))
        change, previous = abs(energy - previous), energy
        c = eigh(fock, S_s)[1][:, :n_occ]
        dm = 0.5 * (dm + c @ c.T)
    assert change < 1e-11
    return energy, c


def orbital_space(occupied, s_picks, p_picks, lam, keep_2p=True):
    """RHF orbitals, hydrogenic 2p and chosen Gaussians, orthonormalized."""
    n_occ = occupied.shape[1]
    columns = [s_column(occupied[:, i]) for i in range(n_occ)]
    columns += [s_column(np.eye(n_s)[k]) for k in s_picks]
    first_p = len(columns)
    for m in range(3):
        columns.append(p_column(c_p[:, 0], m))
        columns += [p_column(np.eye(n_p)[k], m) for k in p_picks]
    X = np.array(columns).T
    L = np.linalg.cholesky(X.T @ S @ X)
    C = X @ np.linalg.inv(L).T
    if not keep_2p:          # the other p functions are orthogonal to 2p
        drop = [first_p + m * (1 + len(p_picks)) for m in range(3)]
        C = np.delete(C, drop, axis=1)
    g = ao2mo.restore(1, ao2mo.kernel(eri8, C), C.shape[1])
    fock = C.T @ h @ C + lam * (
        2 * np.einsum("pqii->pq", g[:, :, :n_occ, :n_occ])
        - np.einsum("piiq->pq", g[:, :n_occ, :n_occ, :]))
    eps, U = np.linalg.eigh(fock[n_occ:, n_occ:])
    C = np.hstack([C[:, :n_occ], C[:, n_occ:] @ U])
    return C, eps


PICKS = {1: (range(2, 9), range(3, 9)), 2: ((1, 3, 5, 7), (1, 5, 6))}


def correlation(Z, n_occ, keep_2p=True):
    """E_c in hartree, weight of the RHF determinant, scaled RHF energy."""
    lam = 1.0 / Z
    e_rhf, occupied = rhf(lam, n_occ)
    C, _ = orbital_space(occupied, *PICKS[n_occ], lam, keep_2p)
    solver = fci.direct_spin0.FCI()
    solver.verbose = 0
    solver.conv_tol = 1e-12
    solver.max_cycle = 100
    e_ci, ci = solver.kernel(C.T @ h @ C, lam * ao2mo.kernel(eri8, C),
                             C.shape[1], 2 * n_occ)
    assert np.all(solver.converged)
    return Z * Z * (e_ci - e_rhf), ci[0, 0] ** 2, e_rhf


be = {Z: correlation(Z, 2) for Z in (4, 10, 25, 50, 100)}
no_2p = {Z: correlation(Z, 2, keep_2p=False)[0] for Z in (10, 50, 100)}
he = {Z: correlation(Z, 1)[0] for Z in (2, 10, 50, 100)}

# large-Z coefficients of E_c = a Z + b + c/Z from three full CI energies
high = np.array([25.0, 50.0, 100.0])
a_ci, b_ci, c_ci = np.linalg.solve(
    np.array([high, np.ones(3), 1 / high]).T,
    np.array([be[int(Z)][0] for Z in high]))
assert abs(a_ci / a_theory - 1) < 0.01
assert abs(be[100][1] - weight_theory) < 0.01

# first-order RHF coefficient, with the second-order term eliminated
x50, x100 = [(be[Z][2] + 1.25) * Z for Z in (50, 100)]
V_ss_rhf = 2 * x100 - x50
assert abs(V_ss_rhf - V_ss) < 1e-3

# without 2p the linear growth is gone
slope_no_2p = (no_2p[100] - no_2p[50]) / 50
assert abs(slope_no_2p) < 0.02 * abs(a_theory)

# helium limit: second-order sum over double excitations of 1s2
e_bare, occ_bare = rhf(0.0, 1)
C_he, eps = orbital_space(occ_bare, *PICKS[1], 0.0)
g_he = ao2mo.restore(1, ao2mo.kernel(eri8, C_he), C_he.shape[1])
he_limit = np.sum(g_he[1:, 0, 1:, 0] ** 2
                  / (e_bare - eps[:, None] - eps[None, :]))
assert abs(he[100] / he_limit - 1) < 0.01
assert abs(he[100] - he[50]) < 0.01 * abs(he_limit)

slope_low = (be[10][0] - be[4][0]) / 6
assert 0.5 < slope_low / a_theory < 1.5

# ---------- output ----------
print("Slater integrals for unit charge (hartree, times Z for an ion):")
for name, value in integrals.items():
    print(f"  {name} = {value} = {float(value):.6f}")
print(f"V_ss = {V_ss:.6f} hartree, V_pp = {V_pp:.6f} hartree")
print(f"D = {D:.6f} hartree, K = {K:.6f} hartree")
print(f"a from 2x2 matrix = {a_theory:.6f} hartree = {a_theory*EV:.4f} eV")
print(f"limiting weight of 2s2 = {weight_theory:.4f} (no unit)")
print(f"lowest root of determinant matrix of V = {roots[0]:.6f} hartree")
print(f"V_ss + a = {V_ss + a_theory:.6f} hartree")
print(f"V_ss extracted from RHF energies = {V_ss_rhf:.5f} hartree")
print(f"2s-2p basis splitting, unit charge = {splitting*EV:.1e} eV")
for Z in (4, 10):
    print(f"Z={Z}: first-order gap D*Z = {D*Z*EV:.3f} eV, "
          f"coupling K*Z = {K*Z*EV:.3f} eV, a*Z = {a_theory*Z*EV:.3f} eV")
print("Four electrons, full CI in compact s,p space:")
for Z, (energy, weight, _) in be.items():
    print(f"  Z={Z}: E_c = {energy*EV:.3f} eV, RHF weight = {weight:.4f}")
print(f"a from full CI at Z=25,50,100 = {a_ci*EV:.4f} eV")
print(f"b from full CI, this space = {b_ci*EV:.3f} eV")
print(f"c from full CI, this space = {c_ci*EV:.2f} eV")
print(f"mean slope from Z=4 to Z=10 = {slope_low*EV:.4f} eV per unit Z")
print("Four electrons, hydrogenic 2p removed from the CI:")
for Z, energy in no_2p.items():
    print(f"  Z={Z}: E_c = {energy*EV:.3f} eV")
print(f"slope without 2p, Z=50 to 100 = {slope_no_2p*EV:.6f} eV per unit Z")
print("Two electrons, full CI in larger s,p space:")
for Z, energy in he.items():
    print(f"  Z={Z}: E_c = {energy*EV:.4f} eV")
print(f"double-excitation sum, Z to infinity = {he_limit*EV:.4f} eV")
print("OK")
```

Running it gives:

```
Slater integrals for unit charge (hartree, times Z for an ion):
  F0(1s,1s) = 5/8 = 0.625000
  F0(1s,2s) = 17/81 = 0.209877
  G0(1s,2s) = 16/729 = 0.021948
  F0(1s,2p) = 59/243 = 0.242798
  G1(1s,2p) = 112/2187 = 0.051212
  F0(2s,2s) = 77/512 = 0.150391
  F0(2p,2p) = 93/512 = 0.181641
  F2(2p,2p) = 45/512 = 0.087891
  G1(2s,2p) = 45/512 = 0.087891
V_ss = 1.571001 hartree, V_pp = 1.778849 hartree
D = 0.207848 hartree, K = 0.050744 hartree
a from 2x2 matrix = -0.011727 hartree = -0.3191 eV
limiting weight of 2s2 = 0.9493 (no unit)
lowest root of determinant matrix of V = 1.559256 hartree
V_ss + a = 1.559274 hartree
V_ss extracted from RHF energies = 1.57153 hartree
2s-2p basis splitting, unit charge = 5.6e-07 eV
Z=4: first-order gap D*Z = 22.623 eV, coupling K*Z = 5.523 eV, a*Z = -1.276 eV
Z=10: first-order gap D*Z = 56.558 eV, coupling K*Z = 13.808 eV, a*Z = -3.191 eV
Four electrons, full CI in compact s,p space:
  Z=4: E_c = -2.237 eV, RHF weight = 0.9099
  Z=10: E_c = -4.128 eV, RHF weight = 0.9453
  Z=25: E_c = -8.857 eV, RHF weight = 0.9499
  Z=50: E_c = -16.824 eV, RHF weight = 0.9499
  Z=100: E_c = -32.774 eV, RHF weight = 0.9496
a from full CI at Z=25,50,100 = -0.3191 eV
b from full CI, this space = -0.857 eV
c from full CI, this space = -0.55 eV
mean slope from Z=4 to Z=10 = -0.3152 eV per unit Z
Four electrons, hydrogenic 2p removed from the CI:
  Z=10: E_c = -0.948 eV
  Z=50: E_c = -0.957 eV
  Z=100: E_c = -0.960 eV
slope without 2p, Z=50 to 100 = -0.000058 eV per unit Z
Two electrons, full CI in larger s,p space:
  Z=2: E_c = -1.0563 eV
  Z=10: E_c = -1.0991 eV
  Z=50: E_c = -1.1077 eV
  Z=100: E_c = -1.1088 eV
double-excitation sum, Z to infinity = -1.1099 eV
OK
```
